# Second-harmonic strain of a ferroelectric film under a sinusoidal field: a numerical check

```python
"""
Result under test: for the strain S = Q (P + chi E)^2 with E = E0 cos(wt),
the ratio of second to first harmonic strain is chi E0 / (4 P).
Q: electrostriction coefficient (m^4/C^2); P: remanent polarization (C/m^2);
chi: absolute susceptibility eps0*chi_r (F/m); E0: peak field (V/m).
Also tested: the factor k = 1 - P chi E''(P) by which a nonlinear equation
of state E(P) changes this ratio at weak drive, and some smaller effects.
Harmonics are obtained by Fourier quadrature of the sampled strain.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq

MV_PER_CM = 1e8      # V/m
UC_PER_CM2 = 1e-2    # C/m^2
phase = 2 * np.pi * np.arange(256) / 256


def cosine_coefficient(signal, order):
    return 2 * np.mean(signal * np.cos(order * phase))


def harmonic_ratio(signal):
    return cosine_coefficient(signal, 2) / cosine_coefficient(signal, 1)


# Rough typical parameters of a lead zirconate titanate film
P = 50 * UC_PER_CM2
chi_r = 200.0
chi = epsilon_0 * chi_r
Q = 0.05
E0 = 0.05 * MV_PER_CM
thickness = 100e-9
coercive_field = 0.1 * MV_PER_CM
breakdown_field = 1.0 * MV_PER_CM
young_modulus = 100e9
bias_field = 0.02 * MV_PER_CM
distortion = 0.001
T_use, T_zero, warming = 300.0, 700.0, 10.0


def strain(field, polarization=P):
    return Q * (polarization + chi * field) ** 2


# Main result: weak and strong drive, both signs of P
for polarization in (P, -P, 0.3 * P):
    for amplitude in (0.1 * E0, E0, 40 * E0):
        s = strain(amplitude * np.cos(phase), polarization)
        expected = chi * amplitude / (4 * polarization)
        assert np.isclose(harmonic_ratio(s), expected, rtol=1e-8)
        third = cosine_coefficient(s, 3)
        assert abs(third) < 1e-12 * np.max(np.abs(s))

# Separate harmonics, and the phases under a sine drive
s = strain(E0 * np.cos(phase))
S1, S2 = cosine_coefficient(s, 1), cosine_coefficient(s, 2)
assert np.isclose(S1, 2 * Q * P * chi * E0, rtol=1e-9)
assert np.isclose(S2, Q * (chi * E0) ** 2 / 2, rtol=1e-8)
assert np.isclose(np.mean(s), Q * P**2 + Q * (chi * E0) ** 2 / 2, rtol=1e-12)
s_sine = strain(E0 * np.sin(phase))
assert np.isclose(2 * np.mean(s_sine * np.sin(phase)), S1, rtol=1e-9)
assert np.isclose(cosine_coefficient(s_sine, 2), -S2, rtol=1e-8)
ratio = S2 / S1

# Constant bias field
ratio_bias = harmonic_ratio(strain(bias_field + E0 * np.cos(phase)))
assert np.isclose(ratio_bias, chi * E0 / (4 * (P + chi * bias_field)),
                  rtol=1e-8)

# Second harmonic present in the drive voltage itself
impure_drive = E0 * (np.cos(phase) + distortion * np.cos(2 * phase))
ratio_impure = harmonic_ratio(strain(impure_drive))
assert np.isclose(ratio_impure - ratio, distortion, rtol=1e-3)


# Landau equation of state E = a P + b P^(n-1), with the same P and chi
def landau_coefficients(n):
    b = 1 / ((n - 2) * P ** (n - 2) * chi)
    return -b * P ** (n - 2), b


def landau_ratio(n, amplitude):
    a, b = landau_coefficients(n)
    field = amplitude * np.cos(phase)
    p = np.full_like(field, P)
    for _ in range(40):
        slope = a + (n - 1) * b * p ** (n - 2)
        p = p - (a * p + b * p ** (n - 1) - field) / slope
    residual = a * p + b * p ** (n - 1) - field
    assert np.max(np.abs(residual)) < 1e-6 * amplitude
    return harmonic_ratio(Q * p**2)


landau_weak, landau_full = {}, {}
for n in (4, 6):
    a, b = landau_coefficients(n)
    curvature = (n - 1) * (n - 2) * b * P ** (n - 3)
    factor = 1 - P * chi * curvature
    weak = 0.1 * E0
    landau_weak[n] = landau_ratio(n, weak) / (chi * weak / (4 * P))
    landau_full[n] = landau_ratio(n, E0)
    # remaining difference is of second order in the weak field
    assert np.isclose(landau_weak[n], factor, rtol=1e-3)
    assert np.isclose(landau_weak[n], 2 - n, rtol=1e-3)

# Temperature dependence of chi E0/(4P) in the quartic Landau model
a_use, b_use = landau_coefficients(4)


def ratio_at_temperature(T):
    a = a_use * (T_zero - T) / (T_zero - T_use)

    def solve(field):
        return brentq(lambda p: a * p + b_use * p**3 - field,
                      0.8 * P, 1.2 * P, xtol=1e-15, rtol=1e-14)

    step = 1e4
    susceptibility = (solve(step) - solve(-step)) / (2 * step)
    return susceptibility * E0 / (4 * solve(0.0))


warm_change = ratio_at_temperature(T_use + warming) / ratio_at_temperature(T_use)
power_law = ((T_zero - T_use) / (T_zero - T_use - warming)) ** 1.5
assert np.isclose(warm_change, power_law, rtol=1e-5)

# Electrode attraction: pressure eps E^2/2 divided by Young's modulus
eps = epsilon_0 * (1 + chi_r)
attraction = -eps * (E0 * np.cos(phase)) ** 2 / (2 * young_modulus)
S2_attraction = cosine_coefficient(attraction, 2)
assert np.isclose(S2_attraction, -eps * E0**2 / (4 * young_modulus), rtol=1e-9)

print("INPUTS (rough typical values)")
print(f"remanent polarization P: {P / UC_PER_CM2:.1f} uC/cm2")
print(f"relative susceptibility chi_r: {chi_r:.0f} (dimensionless)")
print(f"electrostriction coefficient Q: {Q:.3f} m^4/C^2")
print(f"peak field E0: {E0 / MV_PER_CM:.3f} MV/cm")
print(f"film thickness: {thickness * 1e9:.0f} nm")
print(f"coercive field: {coercive_field / MV_PER_CM:.2f} MV/cm")
print(f"breakdown field: {breakdown_field / MV_PER_CM:.2f} MV/cm")
print(f"Young's modulus: {young_modulus / 1e9:.0f} GPa")
print(f"internal bias field: {bias_field / MV_PER_CM:.3f} MV/cm")
print(f"drive second-harmonic fraction: {distortion:.4f} (dimensionless)")
print(f"temperature of use: {T_use:.0f} K; Landau T0: {T_zero:.0f} K")
print(f"warming considered: {warming:.0f} K")
print("RESULTS OF THE STATED MODEL")
print(f"peak voltage: {E0 * thickness:.3f} V")
print(f"absolute susceptibility chi: {chi:.4e} F/m")
print(f"induced polarization chi E0: {chi * E0 / UC_PER_CM2:.4f} uC/cm2")
print(f"piezoelectric coefficient 2 Q P chi: {S1 / E0 * 1e12:.2f} pm/V")
print(f"first harmonic strain S1: {S1:.4e} (dimensionless)")
print(f"second harmonic strain S2: {S2:.4e} (dimensionless)")
print(f"first harmonic thickness change: {S1 * thickness * 1e12:.2f} pm")
print(f"second harmonic thickness change: {S2 * thickness * 1e12:.4f} pm")
print(f"ratio S2/S1 from Fourier quadrature: {ratio:.6f} (dimensionless)")
print(f"chi E0/(4P) from formula: {chi * E0 / (4 * P):.6f} (dimensionless)")
print("NEGLECTED EFFECTS")
for n, name in ((4, "quartic Landau"), (6, "tricritical Landau")):
    print(f"{name}, weak-drive factor k: {landau_weak[n]:.4f} (dimensionless)")
    print(f"{name}, signed ratio at E0: {landau_full[n]:.6f} (dimensionless)")
print(f"ratio with impure drive: {ratio_impure:.6f} (dimensionless)")
print(f"change by impure drive (linear polarization, harmonic in phase): {100 * (ratio_impure / ratio - 1):.2f} %")
print(f"ratio with internal bias: {ratio_bias:.6f} (dimensionless)")
print(f"change by internal bias (linear polarization): {100 * (ratio_bias / ratio - 1):.2f} %")
print(f"electrode attraction relative to S2: {100 * S2_attraction / S2:.2f} %")
print(f"change of chi E0/(4P) by warming: {100 * (warm_change - 1):.2f} %")
print(f"E0 / coercive field: {E0 / coercive_field:.2f} (dimensionless)")
print(f"E0 / breakdown field: {E0 / breakdown_field:.2f} (dimensionless)")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough typical values)
remanent polarization P: 50.0 uC/cm2
relative susceptibility chi_r: 200 (dimensionless)
electrostriction coefficient Q: 0.050 m^4/C^2
peak field E0: 0.050 MV/cm
film thickness: 100 nm
coercive field: 0.10 MV/cm
breakdown field: 1.00 MV/cm
Young's modulus: 100 GPa
internal bias field: 0.020 MV/cm
drive second-harmonic fraction: 0.0010 (dimensionless)
temperature of use: 300 K; Landau T0: 700 K
warming considered: 10 K
RESULTS OF THE STATED MODEL
peak voltage: 0.500 V
absolute susceptibility chi: 1.7708e-09 F/m
induced polarization chi E0: 0.8854 uC/cm2
piezoelectric coefficient 2 Q P chi: 88.54 pm/V
first harmonic strain S1: 4.4271e-04 (dimensionless)
second harmonic strain S2: 1.9599e-06 (dimensionless)
first harmonic thickness change: 44.27 pm
second harmonic thickness change: 0.1960 pm
ratio S2/S1 from Fourier quadrature: 0.004427 (dimensionless)
chi E0/(4P) from formula: 0.004427 (dimensionless)
NEGLECTED EFFECTS
quartic Landau, weak-drive factor k: -2.0000 (dimensionless)
quartic Landau, signed ratio at E0: -0.008871 (dimensionless)
tricritical Landau, weak-drive factor k: -4.0001 (dimensionless)
tricritical Landau, signed ratio at E0: -0.017775 (dimensionless)
ratio with impure drive: 0.005427 (dimensionless)
change by impure drive (linear polarization, harmonic in phase): 22.59 %
ratio with internal bias: 0.004396 (dimensionless)
change by internal bias (linear polarization): -0.70 %
electrode attraction relative to S2: -5.68 %
change of chi E0/(4P) by warming: 3.87 %
E0 / coercive field: 0.50 (dimensionless)
E0 / breakdown field: 0.05 (dimensionless)
finished without a failed check
```
